# Logarithmic Lateral-Field Peaks at Steps in Depleted Sheet Dose

## Result

A depleted layer of fixed charge lies at the interface between a semiconductor of permittivity $\varepsilon_s$ and a thick passivation of permittivity $\varepsilon_p$. A conducting substrate lies a depth $d$ below. If the sheet dose (charges per unit area) falls abruptly by $D$ at $x=0$, the lateral field at the interface near the step is

$$E_1(x)\simeq C\ln\frac{L}{|x|},\qquad C=\frac{qD}{\pi(\varepsilon_s+\varepsilon_p)},\qquad |x|\ll d, \tag{1}$$

where $q$ is the elementary charge and $L$ is a length proportional to $d$, found below. If the same total fall is made in $k$ equal steps, the logarithm at each step has the coefficient $C/k$.

The coefficient and the height of the peak are different quantities. For a sheet of zero thickness the field in (1) diverges at the step, whatever the value of $k$. A layer of thickness $t$ has a finite peak, and that peak falls by nearly the factor $k$ only if the steps are far enough apart for their fields not to add appreciably.

## Model and signs

Let $z$ point down into the semiconductor. The passivation fills $z<0$, the interface is at $z=0$, and the substrate, at zero potential, is at $z=d$. Nothing varies along the third direction. The sheet charge is first taken as positive, with dose $N_1$ for $x<0$ and $N_2=N_1-D$ for $x>0$. The field then points from the higher dose to the lower, along $+x$.

In a junction termination on an n-type drift layer the depleted charges are acceptors. Their negative sign reverses the field, which then points towards the higher dose, that is, towards the anode. This is also the direction of the lateral field under reverse bias, so the two add. Below, $E$ denotes the component along this common direction.

The charges are assumed not to change with bias. Poisson's equation is then linear, and the fields of separate charges may be added. The uniform donors of the drift layer give a potential that depends on $z$ alone, so they contribute nothing to the lateral field.

This requires the drift layer to be depleted down to the substrate. Under a wide zone of acceptor dose $N$, Gauss's law gives a vertical field of magnitude $q(N-N_dz)/\varepsilon_s$ at depth $z$, where $N_d$ is the donor density. The field must not reverse before the substrate, hence

$$N\ge N_d d. \tag{2}$$

Integrating the field from $0$ to $d$ gives the voltage across such a zone:

$$V=\frac{qd}{\varepsilon_s}\left(N-\frac{N_dd}{2}\right). \tag{3}$$

## Field of one step

Consider first a sheet charge that varies as $\sigma_\kappa\sin\kappa x$, with $\kappa>0$. Laplace's equation, a decaying potential in the passivation and zero potential on the substrate require

$$\phi=A\sin\kappa x\times\begin{cases}e^{\kappa z}, & z<0,\\[2pt] \dfrac{\sinh\kappa(d-z)}{\sinh\kappa d}, & 0<z<d.\end{cases}$$

The displacement along $z$ is $-\varepsilon\,\partial\phi/\partial z$. Its amplitude is $\varepsilon_s\kappa A\coth\kappa d$ just below the interface and $-\varepsilon_p\kappa A$ just above. The difference must equal the sheet charge, so

$$A=\frac{\sigma_\kappa}{\kappa\,[\varepsilon_p+\varepsilon_s\coth\kappa d]}.$$

The step is a uniform mean charge, which has no lateral field, plus the odd part $-\tfrac12qD\,\mathrm{sgn}(x)$. With

$$\mathrm{sgn}(x)=\frac{2}{\pi}\int_0^\infty\frac{\sin\kappa x}{\kappa}\,d\kappa,$$

the amplitude per unit $\kappa$ is $\sigma_\kappa=-qD/(\pi\kappa)$. Since $E=-\partial\phi/\partial x$, and differentiation of $\sin\kappa x$ supplies a factor $\kappa$,

$$E_1(x)=\frac{qD}{\pi}\int_0^\infty\frac{\cos\kappa x\;d\kappa}{\kappa\,[\varepsilon_p+\varepsilon_s\coth\kappa d]}. \tag{4}$$

At small $\kappa$ the denominator tends to $\varepsilon_s/d$, so the substrate makes the integral finite at that end. At large $\kappa$ it tends to $\kappa(\varepsilon_s+\varepsilon_p)$, and this $1/\kappa$ tail produces the logarithm.

To evaluate (4), put

$$y=e^{-2\kappa d},\qquad r=\frac{\varepsilon_s-\varepsilon_p}{\varepsilon_s+\varepsilon_p},\qquad \coth\kappa d=\frac{1+y}{1-y}.$$

Then

$$\frac{1}{\varepsilon_p+\varepsilon_s\coth\kappa d}=\frac{1}{\varepsilon_s+\varepsilon_p}\,\frac{1-y}{1+ry}.$$

Because $|r|<1$, the last fraction can be expanded in powers of $y$. The coefficient of $y^n$, for $n\ge1$, is $(-r)^n-(-r)^{n-1}=-(1+r)(-r)^{n-1}$. Thus

$$\frac{1-y}{1+ry}=1-\sum_{n=1}^\infty w_ny^n,\qquad w_n=(1+r)(-r)^{n-1}.$$

The geometric series gives $\sum w_n=1$, so the right side is also $\sum w_n(1-y^n)$. Each term now needs the integral

$$I(a)=\int_0^\infty\cos\kappa x\,\frac{1-e^{-a\kappa}}{\kappa}\,d\kappa,\qquad a=2nd.$$

Its derivative is $dI/da=\int_0^\infty\cos\kappa x\,e^{-a\kappa}d\kappa=a/(a^2+x^2)$, and $I(0)=0$. Integration gives $I(a)=\tfrac12\ln(1+a^2/x^2)$. Therefore

$$E_1(x)=C\sum_{n=1}^\infty w_n\,\frac12\ln\left[1+\left(\frac{2nd}{x}\right)^2\right]. \tag{5}$$

## Near and far limits

For $|x|\ll d$, write each term as

$$\frac12\ln\left(1+\frac{a^2}{x^2}\right)=\ln\frac{a}{|x|}+\frac12\ln\left(1+\frac{x^2}{a^2}\right).$$

The second part vanishes as $x^2/a^2$. Since the weights sum to one, the first parts combine into (1), with

$$L=2d\,\exp\left(\sum_{n=1}^\infty w_n\ln n\right). \tag{6}$$

The substrate depth enters $L$ but not $C$. Likewise, electrodes or charges at a finite distance from the step add a field that stays finite there. They change the constant beside the logarithm and leave its coefficient alone.

If the two permittivities are equal, $r=0$ and only $w_1=1$ survives. Then $L=2d$ and

$$E_1(x)=\frac{qD}{4\pi\varepsilon}\ln\left(1+\frac{4d^2}{x^2}\right),$$

which is the field of the step and of its single image in the substrate.

For $|x|\gg d$ the logarithm in (5), taken with its factor $\tfrac12$, becomes $2n^2d^2/x^2$. The sum needed is

$$\sum_n w_nn^2=\frac{1-r}{(1+r)^2}=\frac{\varepsilon_p(\varepsilon_s+\varepsilon_p)}{2\varepsilon_s^2},$$

so that, to leading order,

$$E_1(x)\simeq\frac{qD\,\varepsilon_p d^2}{\pi\varepsilon_s^2x^2}. \tag{7}$$

The substrate screens the step, and it is this decay that allows steps to be well separated.

## Division into $k$ steps

Let $k$ steps of size $D/k$ stand at positions $x_j$. By superposition,

$$E(x)=\frac1k\sum_{j=1}^kE_1(x-x_j).$$

Put $x=x_j+\xi$, with $|\xi|$ small compared with $d$ and with the distance to the nearest other step. One term is singular, and the others are smooth:

$$E(x_j+\xi)\simeq\frac{C}{k}\ln\frac{L}{|\xi|}+\frac1k\sum_{i\ne j}E_1(x_j-x_i). \tag{8}$$

This proves the $k$-fold reduction of each coefficient. The spacing $s$ does not enter the coefficient. It decides how far the logarithm extends and how large the background is.

If the whole group of steps is much narrower than $d$, then at distances large compared with the group but small compared with $d$ all $k$ logarithms are nearly equal. They add to $C\ln(L/|\xi|)$, and the group acts as one undivided step.

Unequal downward steps $D_j$ have coefficients proportional to $D_j$. Since the $D_j$ add to $D$, the largest is at least the mean, $D/k$. Equal steps therefore give the smallest possible largest coefficient. They need not give equal peaks, because inner and outer steps have different backgrounds.

## The finite peak

Now spread the dose evenly over depths $0<z'<t$, with $t\ll d$, and keep the step laterally abrupt. We need the interface field at $x=0$ due to a charged sheet at depth $z'$. By Green's reciprocity, the interface potential due to a sinusoidal sheet at $z'$ equals the potential at $z'$ due to the same sheet at the interface. The integrand of (4) therefore gains the factor $\sinh\kappa(d-z')/\sinh\kappa d$:

$$E(0)=\frac{qD}{\pi}\int_0^\infty\frac{d\kappa}{\kappa}\,\frac{\sinh\kappa(d-z')}{\varepsilon_p\sinh\kappa d+\varepsilon_s\cosh\kappa d}.$$

Taking $\tfrac12e^{\kappa d}$ out of numerator and denominator turns the second fraction into

$$\frac{1}{\varepsilon_s+\varepsilon_p}\,\frac{e^{-\kappa z'}-y\,e^{\kappa z'}}{1+ry}.$$

Expand $1/(1+ry)$ and use $\int_0^\infty(e^{-a\kappa}-e^{-b\kappa})\,d\kappa/\kappa=\ln(b/a)$:

$$E(0)=C\sum_{n=0}^\infty(-r)^n\ln\frac{2(n+1)d-z'}{2nd+z'}.$$

For $z'\ll d$ the term $n=0$ is $\ln(2d/z')$, and each later term is $(-r)^n[\ln(n+1)-\ln n]$. Collecting the factors of $\ln m$ gives $(-r)^{m-1}-(-r)^m=w_m$. By (6) the sum is therefore $\ln(L/z')$, with corrections of order $z'/d$. The average over the layer is

$$\frac1t\int_0^t\ln\frac{L}{z'}\,dz'=\ln L-(\ln t-1)=\ln\frac Lt+1,$$

and the interface peak of one step is, to leading order in $t/d$,

$$P_1=C\left(\ln\frac Lt+1\right). \tag{9}$$

For $k$ steps with spacing much larger than $t$, the peak at step $j$ is

$$P_{k,j}=\frac1k\left[P_1+\sum_{i\ne j}E_1(x_j-x_i)\right]. \tag{10}$$

The background terms are positive, so the peak falls by less than $k$. The full factor is approached when their sum is small compared with $P_1$.

## Worked example

Take a punch-through 4H-SiC rectifier with an acceptor termination under oxide. The parameters are rough round values:

- relative permittivities 9.7 (SiC) and 3.9 (oxide);
- $d=10$ µm and $t=0.5$ µm;
- net acceptor dose falling from $1.0\times10^{13}$ to $2\times10^{12}$ cm$^{-2}$, so $D=8\times10^{12}$ cm$^{-2}$;
- $N_d=1\times10^{15}$ cm$^{-3}$, so $N_dd=1\times10^{12}$ cm$^{-2}$.

Both zones satisfy (2). Equation (3), which neglects the thickness of the layer, gives 1772 V across the high-dose zone and 280 V across the low-dose zone; the thickness changes these by at most a few per cent. The reverse bias must reach about 1.8 kV before the fixed-charge picture applies to the whole structure.

The coefficient is

$$C=\frac{(1.602\times10^{-19})(8\times10^{12})}{\pi(9.7+3.9)(8.854\times10^{-14})}\ \frac{\text{V}}{\text{cm}}=0.339\ \text{MV/cm}.$$

With $r=0.4265$, equation (6) gives $L=15.75$ µm. At 1 µm from a thin-sheet step, the full series (5) and the logarithm (1) both give 0.93 MV/cm. At 10 µm they give 0.203 and 0.154 MV/cm, so the logarithm no longer serves at a distance equal to $d$.

The interface peak of one step is

$$P_1=0.3388\,[\ln(15.75/0.5)+1]=1.51\ \text{MV/cm}\quad(151\ \text{V/µm}).$$

A finite-volume solution of Poisson's equation shows that the lateral field is somewhat larger inside the layer, where it reaches 1.58 MV/cm.

With four equal steps, each coefficient is $0.339/4=0.085$ MV/cm. A quarter of the single peak is 0.377 MV/cm, to which (10) adds the neighbours' part. All else is held fixed while the spacing changes:

| Spacing | Neighbours' part, inner step | Inner peak | Outer peak | $P_1$/largest peak |
|---|---|---|---|---|
| 20 µm | 0.037 MV/cm | 0.414 MV/cm | 0.399 MV/cm | 3.64 |
| 5 µm | 0.252 MV/cm | 0.629 MV/cm | 0.556 MV/cm | 2.40 |

The coefficient is the same in both rows. At a spacing of $2d$ most of the fourfold reduction of the peak is obtained. At $d/2$ the background takes much of it back. The price of the wider spacing is length: the four steps span 60 µm instead of 15 µm.

## Lateral field and breakdown

The lateral field is one component of the total. Under a wide high-dose zone the vertical field just below the charged layer is $qN_1/\varepsilon_s=1.865$ MV/cm, already larger than the lateral peak.

The resultant field was computed along the base of the layer, $z=t$, for $|x|\le45$ µm, by numerical integration over $\kappa$. Its largest value is 1.82 MV/cm for one step and 1.81 MV/cm for four steps at 20 µm spacing. Both occur at the high-dose end of the range, $x=-45$ µm, and both rise further towards 1.865 MV/cm if the range is widened. The single step also has a local maximum of 1.81 MV/cm just on its high-dose side, at $x\approx-0.27$ µm, almost equal to the value at the end of the range. With four steps no such local maximum remains at the first step, and within 2 µm of it the resultant stays at or below 1.77 MV/cm. On this line, then, the largest resultant is set by the vertical field of the high-dose zone, and dividing the step hardly changes it. At the first step, next to the high-dose zone, division lowers the resultant only slightly. Further down the staircase the resultant is much smaller, about 1.35 MV/cm at the inner step at $x=-10$ µm, because the dose there has already fallen. The lateral field is lowered strongly at every step, including that at the oxide interface.

The one-step value lies below 1.865 MV/cm because the vertical field approaches its limit slowly. Far from the step, the passivation sees an interface whose potential changes by $\Delta V=qDd/\varepsilon_s=1772-280=1492$ V. The normal field above such a potential step is $\Delta V/(\pi|x|)$. The flux that leaves through the oxide lowers the semiconductor field by

$$\frac{\varepsilon_p}{\varepsilon_s}\,\frac{\Delta V}{\pi|x|}=\frac{3.9}{9.7}\times\frac{1492\ \text{V}}{\pi\times45\times10^{-4}\ \text{cm}}=0.042\ \text{MV/cm},$$

which accounts for the difference.

Against a rough breakdown field of 2.5 MV/cm, the two resultants are 0.73 and 0.72 of the limit. This comparison is only a guide, since avalanche depends on the field along a whole path. Here the vertical field stays high through the whole drift layer, which lowers the peak field at which avalanche begins. For a 10 µm layer at $10^{15}$ cm$^{-3}$, the ionisation integral with typical 4H-SiC coefficients puts that field at roughly 2.05 to 2.3 MV/cm, or about 2.0 to 2.2 kV, depending on the set used. The ratios are then nearer 0.8 to 0.9, and the 1.8 kV needed for full depletion lies only some 10 to 20 % below breakdown.

## Limits of the model

The example depends on a low donor density. With $N_d=10^{16}$ cm$^{-3}$ and the same $d$, $N_dd$ would be $10^{13}$ cm$^{-2}$, and zones of lower dose would not deplete to the substrate. The depletion boundary then varies along $x$, and (6) no longer gives $L$. The coefficient survives wherever the region around the step is depleted. As an indication of the change, halving $L$ at fixed $t$ lowers $P_1$ by $C\ln2\approx0.23$ MV/cm.

The same limitation excludes the last edge, where the dose falls from $2\times10^{12}$ cm$^{-2}$ to zero. That fall is as large as each of the four steps, so a complete design must treat it too.

Other corrections to the one-step peak were found by numerical integration over $\kappa$, changing one condition at a time from a reference of 1.51 MV/cm:

- Gaussian lateral smearing of the step, with standard deviation 0.1 µm, gives 1.43 MV/cm.
- Raising the vertical ($c$-axis) relative permittivity of the semiconductor by about 5 %, to a trial value of 10.2, gives 1.48 MV/cm.
- Air above a 2 µm oxide, in place of unlimited oxide, gives 1.60 MV/cm. Here air is treated as an ideal dielectric. The lateral field at the oxide surface would be about 0.9 MV/cm, far more than real air withstands (roughly 0.03 MV/cm), so a device at this voltage needs a stronger insulator there.

Each shifts the peak by about 6 % or less. Interface charge acts differently. A uniform positive charge of $1\times10^{12}$ cm$^{-2}$ has no lateral field and leaves the steps unchanged, but it reduces the effective low dose to $1\times10^{12}$ cm$^{-2}$. That equals $N_dd$, so condition (2) is then met with no margin.
